# How Long Molecular Hydrogen Takes to Cross 100 nm of Silica: test program

```python
# Result under test: H2 with diffusivity D crosses an oxide of thickness L at 400 C
# in under 1 ms, judged by the H2 concentration at the blocking silicon wall:
#   time to fraction f >= 0.5 of the final value, no traps, defects or slow entry:
#     (4 L^2/(pi^2 D)) ln(4/(pi (1-f)))
#   mean delay: (1+R) L^2/(2D) + N0 L/(D c0) + ((1+R) L + N0/c0)/h
# c0: dissolved H2 at the outer face; R: trapped/free H2 at equilibrium;
# N0: interface defects per area, one H2 each; h: entry speed at the outer face.
# Simulations use L = D = c0 = 1, hence time in L^2/D and defects in c0 L.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import erfc


def wall_fraction_images(time):
    n = np.arange(60)
    return 2 * np.sum((-1.0) ** n * erfc((2 * n + 1) / (2 * np.sqrt(time))))


def one_term_time(fraction):
    return 4 / np.pi**2 * np.log(4 / (np.pi * (1 - fraction)))


def simulate(end_time, trap_ratio=0.0, defects=0.0, entry_speed=np.inf,
             reaction_rate=0.0, trap_exchange=2.0, cells=40):
    """Finite volumes; returns wall H2 fraction, defects left, summed delay.
    The unknowns are deficits from the final filled state."""
    width = 1.0 / cells

    def wall_deficit(last_deficit, defects_left):
        g = reaction_rate * defects_left * width / 2
        return (last_deficit + g) / (1 + g)

    def rates(time, state):
        free = state[:cells]
        trapped = state[cells:2 * cells]
        left = state[2 * cells]
        at_wall = wall_deficit(free[-1], left)
        consumed = reaction_rate * left * (1 - at_wall)
        flux = np.empty(cells + 1)
        flux[0] = free[0] / (width / 2 + 1 / entry_speed)
        flux[1:-1] = np.diff(free) / width
        flux[-1] = consumed
        trapped_change = -trap_exchange * (trapped - trap_ratio * free)
        free_change = np.diff(flux) / width - trapped_change
        return np.concatenate([free_change, trapped_change,
                               [-consumed, at_wall]])

    start = np.concatenate([np.ones(cells), trap_ratio * np.ones(cells),
                            [defects, 0.0]])
    run = solve_ivp(rates, (0, end_time), start, method="Radau",
                    rtol=1e-8, atol=1e-11, t_eval=[end_time])
    assert run.success
    final = run.y[:, -1]
    wall = 1 - wall_deficit(final[cells - 1], final[2 * cells])
    return wall, final[2 * cells], final[2 * cells + 1]


# --- wall concentration: image series against direct simulation
for time in (0.1, 0.4, 1.0, 2.0):
    assert abs(simulate(time)[0] - wall_fraction_images(time)) < 1e-3

# --- one-term times against roots of the image series
root_time = {}
for fraction in (0.5, 0.9, 0.99, 0.999):
    root_time[fraction] = brentq(
        lambda t: wall_fraction_images(t) - fraction, 0.05, 6)
    assert abs(root_time[fraction] / one_term_time(fraction) - 1) < 1e-3

# --- mean delay by quadrature of the concentration deficit
mean_delay_quad = quad(lambda t: 1 - wall_fraction_images(t), 0, 10,
                       limit=200)[0]
assert abs(mean_delay_quad - 0.5) < 1e-6


# --- general delay with traps, defects and slow entry, slow and fast reaction
def delay_formula(trap_ratio, defects, entry_speed):
    return ((1 + trap_ratio) / 2 + defects
            + (1 + trap_ratio + defects) / entry_speed)


for trap_ratio, defects, entry_speed, rate in (
        (0.0, 0.8, np.inf, 3.0), (1.5, 0.4, 5.0, 3.0), (0.7, 2.0, 8.0, 300.0)):
    delay = simulate(60.0, trap_ratio, defects, entry_speed, rate)[2]
    assert abs(delay / delay_formula(trap_ratio, defects, entry_speed) - 1) < 1e-4

# --- worked example: forming-gas anneal, lengths in cm, times in s
diffusivity = 2e-7
thickness = 100e-7
kelvin = const.zero_Celsius + 400
k_ev = const.k / const.e
hydrogen_torr = 76.0
solubility_ratio = 0.03
defect_density = 1e12
reaction_prefactor = 1e-6
reaction_barrier = 1.5
diffusion_barrier = 0.45

unit_time = thickness**2 / diffusivity
pressure = hydrogen_torr * const.torr
gas_density = pressure / (const.k * kelvin) * 1e-6
dissolved = solubility_ratio * gas_density
rate_constant = reaction_prefactor * np.exp(-reaction_barrier / (k_ev * kelvin))
reaction_time = 1 / (rate_constant * dissolved)
scaled_defects = defect_density / (dissolved * thickness)
scaled_rate = unit_time / reaction_time
depletion = rate_constant * defect_density * thickness / diffusivity

# the claim, and its limit
assert root_time[0.99] * unit_time < 1e-3
assert 0.5 * unit_time < 1e-3
assert root_time[0.999] * unit_time > 1e-3

# consumption by the interface at the estimated rate and for a fast reaction
one_ms = 1e-3 / unit_time
wall_clean = wall_fraction_images(one_ms)
wall_slow = simulate(one_ms, defects=scaled_defects,
                     reaction_rate=scaled_rate)[0]
wall_clean_sim = simulate(one_ms)[0]
assert abs((wall_clean_sim - wall_slow) / depletion - 1) < 0.1
fast_rate = 1000.0
wall_fast = simulate(one_ms, defects=scaled_defects,
                     reaction_rate=fast_rate)[0]
assert wall_fast < 0.05

# 90 % passivation: exponential law shifted by the transport delay
shift90 = 0.5 + 0.9 * scaled_defects
time90 = np.log(10) / scaled_rate + shift90
left90 = simulate(time90, defects=scaled_defects, reaction_rate=scaled_rate)[1]
assert scaled_rate * shift90 > 1e-4  # the shift is visible at the tolerance below
assert abs(left90 / (0.1 * scaled_defects) - 1) < 2e-5

# sizes of other neglected effects
molecule_mass = 2 * 1.008 * const.atomic_mass
impingement = pressure / np.sqrt(2 * np.pi * molecule_mass * const.k * kelvin) * 1e-4
entry_probability = 2 * diffusivity * dissolved / (thickness * impingement)
wafer_solubility, wafer_thickness = 1e8, 0.07
wafer_ratio = wafer_solubility * wafer_thickness / (dissolved * thickness)
gate_half_width = 5e-4
edge_time = root_time[0.99] * gate_half_width**2 / diffusivity
barrier_rise = 0.1
slow_factor = np.exp(barrier_rise / (k_ev * kelvin))


def diffusivity_at(celsius):
    other = const.zero_Celsius + celsius
    return diffusivity * np.exp(-diffusion_barrier / k_ev * (1 / other - 1 / kelvin))


print("INPUTS (rough assumed values except chosen geometry and gas)")
print(f"oxide thickness L: {thickness*1e7:.0f} nm")
print(f"temperature: {kelvin:.2f} K")
print(f"H2 diffusivity D: {diffusivity:.1e} cm2/s")
print(f"H2 partial pressure: {hydrogen_torr:.0f} Torr")
print(f"dissolved/gas concentration ratio: {solubility_ratio:.2f}")
print(f"interface defects N0: {defect_density:.1e} cm^-2")
print(f"passivation prefactor: {reaction_prefactor:.1e} cm3/s")
print(f"passivation barrier: {reaction_barrier:.2f} eV")
print(f"diffusion barrier: {diffusion_barrier:.2f} eV")
print("CROSSING")
print(f"L^2/D: {unit_time*1e3:.3f} ms")
print(f"rms displacement in 1 ms: {np.sqrt(2*diffusivity*1e-3)*1e7:.0f} nm")
for fraction, scaled in root_time.items():
    print(f"time to {100*fraction:.1f} % at wall: {scaled:.4f} L^2/D"
          f" = {scaled*unit_time*1e3:.3f} ms")
print(f"mean delay by quadrature: {mean_delay_quad:.4f} L^2/D"
      f" = {mean_delay_quad*unit_time*1e3:.3f} ms")
print(f"wall H2 fraction at 1 ms, no defects: {wall_clean:.4f}")
print(f"least D for 99 % in 1 ms: {root_time[0.99]*thickness**2/1e-3:.3e} cm2/s")
print(f"least D for mean delay 1 ms, no defects: {thickness**2/2e-3:.2e} cm2/s")
print("PASSIVATION")
print(f"thermal energy kT: {k_ev*kelvin:.4f} eV")
print(f"H2 density in gas: {gas_density:.2e} cm^-3")
print(f"dissolved H2 c0: {dissolved:.2e} cm^-3")
print(f"H2 held by full oxide c0 L: {dissolved*thickness:.2e} cm^-2")
print(f"defects per held H2, N0/(c0 L): {scaled_defects:.2f}")
print(f"rate constant k: {rate_constant:.2e} cm3/s")
print(f"reaction time 1/(k c0): {reaction_time:.2f} s")
print(f"reaction time / mean delay without defects: {reaction_time/(0.5*unit_time):.1e}")
print(f"time to passivate 90 %: {time90*unit_time:.1f} s")
print(f"transport part of that time: {shift90*unit_time*1e3:.2f} ms")
print(f"supply delay N0 L/(D c0): {scaled_defects*unit_time*1e3:.2f} ms")
print(f"total delay, all defects used: {(0.5+scaled_defects)*unit_time*1e3:.2f} ms")
print("NEGLECTED EFFECTS")
print(f"wall depletion k N0 L/D: {depletion:.1e}")
print(f"wall H2 fraction at 1 ms, estimated reaction: {wall_slow:.4f}")
print(f"hypothetical fast rate k c0: {fast_rate/unit_time:.1e} s^-1")
print(f"wall H2 fraction at 1 ms, fast reaction: {wall_fast:.1e}")
print(f"trap ratio R giving mean delay 1 ms, no defects: {1e-3/(0.5*unit_time)-1:.1f}")
print(f"H2 impingement: {impingement:.1e} cm^-2 s^-1")
print(f"entry probability that doubles mean delay, no defects: {entry_probability:.1e}")
print(f"rough H solubility in Si: {wafer_solubility:.0e} cm^-3")
print(f"wafer thickness: {wafer_thickness*10:.1f} mm")
print(f"H atoms in wafer / H2 in oxide: {wafer_ratio:.1e}")
print(f"reaction slowed by {barrier_rise:.1f} eV higher barrier: {slow_factor:.1f} times")
for celsius in (300, 25):
    cold = diffusivity_at(celsius)
    print(f"at {celsius} C: D = {cold:.1e} cm2/s,"
          f" 99 % time = {root_time[0.99]*thickness**2/cold:.2g} s")
print(f"blocking gate width: {2*gate_half_width*1e4:.0f} um")
print(f"99 % filling time at gate centre, entry from edges, no defects: {edge_time:.2f} s")
print("no test failed")
```

Running it gives:

```
INPUTS (rough assumed values except chosen geometry and gas)
oxide thickness L: 100 nm
temperature: 673.15 K
H2 diffusivity D: 2.0e-07 cm2/s
H2 partial pressure: 76 Torr
dissolved/gas concentration ratio: 0.03
interface defects N0: 1.0e+12 cm^-2
passivation prefactor: 1.0e-06 cm3/s
passivation barrier: 1.50 eV
diffusion barrier: 0.45 eV
CROSSING
L^2/D: 0.500 ms
rms displacement in 1 ms: 200 nm
time to 50.0 % at wall: 0.3787 L^2/D = 0.189 ms
time to 90.0 % at wall: 1.0311 L^2/D = 0.516 ms
time to 99.0 % at wall: 1.9643 L^2/D = 0.982 ms
time to 99.9 % at wall: 2.8975 L^2/D = 1.449 ms
mean delay by quadrature: 0.5000 L^2/D = 0.250 ms
wall H2 fraction at 1 ms, no defects: 0.9908
least D for 99 % in 1 ms: 1.964e-07 cm2/s
least D for mean delay 1 ms, no defects: 5.00e-08 cm2/s
PASSIVATION
thermal energy kT: 0.0580 eV
H2 density in gas: 1.09e+18 cm^-3
dissolved H2 c0: 3.27e+16 cm^-3
H2 held by full oxide c0 L: 3.27e+11 cm^-2
defects per held H2, N0/(c0 L): 3.06
rate constant k: 5.88e-18 cm3/s
reaction time 1/(k c0): 5.20 s
reaction time / mean delay without defects: 2.1e+04
time to passivate 90 %: 12.0 s
transport part of that time: 1.63 ms
supply delay N0 L/(D c0): 1.53 ms
total delay, all defects used: 1.78 ms
NEGLECTED EFFECTS
wall depletion k N0 L/D: 2.9e-04
wall H2 fraction at 1 ms, estimated reaction: 0.9906
hypothetical fast rate k c0: 2.0e+06 s^-1
wall H2 fraction at 1 ms, fast reaction: 8.2e-04
trap ratio R giving mean delay 1 ms, no defects: 3.0
H2 impingement: 7.2e+22 cm^-2 s^-1
entry probability that doubles mean delay, no defects: 1.8e-08
rough H solubility in Si: 1e+08 cm^-3
wafer thickness: 0.7 mm
H atoms in wafer / H2 in oxide: 2.1e-05
reaction slowed by 0.1 eV higher barrier: 5.6 times
at 300 C: D = 5.2e-08 cm2/s, 99 % time = 0.0038 s
at 25 C: D = 1.2e-11 cm2/s, 99 % time = 17 s
blocking gate width: 10 um
99 % filling time at gate centre, entry from edges, no defects: 2.46 s
no test failed
```
